# The Budd-Vannimenus theorem for jellium, and its form under an oxide, part 2

Jellium has a rigid positive background whose density $n_+(x)$ is $\bar n$ for $x<0$ and zero for $x>0$. The planar average of the electron density is $n(x)$. The electrostatic potential energy of an electron, $v(x)$, tends to $v_b$ deep in the bulk. It contains the background and Hartree potentials but not the exchange-correlation potential. The bulk energy per electron, $e(\bar n)$, has kinetic, exchange and correlation parts, and the bulk pressure is $p=\bar n^2de/d\bar n$. Hartree atomic units are used until the numerical example.

For a neutral surface facing vacuum, Part 1 proved the theorem

$$
v(0)-v_b=\bar n\,\frac{de}{d\bar n}=-\frac{r_s}{3}\frac{de}{dr_s},
\tag{1}
$$

where $\bar n=3/(4\pi r_s^3)$. The proof used a slab with background in $|x|<L/2$, stretched at a fixed number of electrons per area. With $E$ the energy per area, $\phi=-v$, and $\langle v\rangle$ the average over the background slab,

$$
\frac{dE}{dL}
=\bar n\left[\phi_{\rm edge}-\frac1L\int_{-L/2}^{L/2}\phi\,dx\right]
=-\bar n\left[v_{\rm edge}-\langle v\rangle\right].
\tag{6}
$$

The example has $\bar n=180\ \mathrm{nm^{-3}}$, roughly the valence density of aluminium, so $r_s=2.076$ bohr. Equation (1) then gives 2.467 eV. Self-consistent slabs in the local density approximation (LDA), averaged over five thicknesses with mean 2.97 nm, give 2.466 eV. The closing list of values also includes a test of (6) on a slab 1.097 nm thick and a test of (1) at $r_s=5$.

A gate electrode carries charge and touches an oxide. Both changes are treated here by balancing the forces on the electrons, in Kohn-Sham theory with the LDA. Below, $\theta(x)$ is the unit step function.

### Force balance for the orbitals

Each occupied orbital is a plane wave along the surface times a real function $\psi(x)$. The function is real because an occupied state is fully reflected at the surface and forms a standing wave. It obeys

$$
-\tfrac12\psi''+u\psi=\varepsilon\psi,
\qquad u=v+v_{xc}+w,
\tag{10}
$$

where $\varepsilon$ is the energy of motion normal to the surface and $v_{xc}$ is the exchange-correlation potential. The term $w=-\chi\theta(x)$ lowers the electron potential outside by $\chi$. It is a crude stand-in for the conduction band of an oxide, which lies below the vacuum level. The free-electron mass is kept outside, whereas in a real oxide the decay of the tail is set by the oxide's own band structure.

Differentiate the following combination:

$$
\frac{d}{dx}\left[\tfrac12\psi'^2+(\varepsilon-u)\psi^2\right]
=\psi'\psi''+2(\varepsilon-u)\psi\psi'-u'\psi^2.
$$

Equation (10) gives $\psi''=-2(\varepsilon-u)\psi$, so the first two terms cancel and $-u'\psi^2$ remains. Sum over occupied states with weights $f$, chosen so that $n=\sum f\psi^2$:

$$
\frac{d\Pi}{dx}=-n\,u',
\qquad
\Pi=\sum f\left[\tfrac12\psi'^2+(\varepsilon-u)\psi^2\right].
\tag{11}
$$

Far outside, the orbitals decay and $\Pi=0$. Deep inside, $\psi=\sqrt2\,a\cos(kx+\delta)$ and $\varepsilon-u=k^2/2$. The two terms in the bracket are $a^2k^2\sin^2(kx+\delta)$ and $a^2k^2\cos^2(kx+\delta)$, whose sum is $a^2k^2$. Since $a^2$ is the mean of $\psi^2$, the bulk value is

$$
\Pi_b=\bar n\langle k_x^2\rangle=\frac{\bar n\langle k^2\rangle}{3}
=\frac23\bar n t=\bar n^2\frac{dt}{d\bar n}.
$$

Here $t=\langle k^2\rangle/2$ is the kinetic energy per electron. The last equality uses $t\propto\bar n^{2/3}$. Integrating (11) across the surface gives

$$
\int n\,u'\,dx=\Pi_b=\bar n^2\frac{dt}{d\bar n}.
\tag{12}
$$

The exchange-correlation force can be integrated as well. Let $e_{xc}(n)$ be the exchange-correlation energy per electron, with primes on it denoting derivatives with respect to density. Since $v_{xc}=d(ne_{xc})/dn=e_{xc}+ne_{xc}'$,

$$
n\frac{dv_{xc}}{dx}=n\left(2e_{xc}'+ne_{xc}''\right)\frac{dn}{dx}
=\frac{d}{dx}\left[n^2e_{xc}'(n)\right].
$$

The bracket vanishes outside, so the integral is $-\bar n^2e_{xc}'(\bar n)$. The step has $w'=-\chi\delta(x)$ and contributes $-\chi n(0)$. Moving both terms to the right-hand side of (12), and using $e=t+e_{xc}$, leaves

$$
\int n\,v'\,dx=\bar n^2\frac{de}{d\bar n}+\chi n(0).
\tag{13}
$$

The electrostatic force holds the electrons in against the bulk pressure and the outward pull of the band step.

### Charged surface facing vacuum

Set $\chi=0$. Poisson's equation $v''=4\pi(n_+-n)$ gives $n=n_+-v''/4\pi$. The field vanishes in the bulk, so

$$
\int n v'\,dx
=\bar n\left[v(0)-v_b\right]-\frac1{4\pi}\int v''v'\,dx
=\bar n\left[v(0)-v_b\right]-\frac{F^2}{8\pi},
$$

where $F=v'(\infty)$. If $\sigma$ electrons per area have been removed, integration of Poisson's equation gives $F=4\pi\sigma$. With (13),

$$
v(0)-v_b=\bar n\frac{de}{d\bar n}+\frac{F^2}{8\pi\bar n}.
\tag{14}
$$

For $F=0$ this is a second derivation of the theorem. The correction is even in the surface charge. If electrons are added, the field pulls them outward, and (14) applies only while they remain bound to the metal.

The energy argument of Part 1 gives the same correction for the exact many-electron state. Hold the charge $\sigma$ on each face and place fixed neutralizing sheets symmetrically outside. Their potential is constant between them. Stretching the slab by $dL$ removes a total length $dL$ of field region, with energy density $F^2/8\pi$. Thus $dE/dL$ gains $-F^2/8\pi$, and the identity $dE/dL=-\bar n[v_{\rm edge}-\langle v\rangle]$ leads to (14).

If the background edge is smooth, there is no single edge point. For a neutral surface facing vacuum, the same steps give $\int n_+v'\,dx=p$. Integration by parts turns this into

$$
\int\left(-\frac{dn_+}{dx}\right)\left[v(x)-v_b\right]dx
=\bar n^2\frac{de}{d\bar n}.
$$

The boundary terms vanish because $v=v_b$ on the left and $n_+=0$ on the right. The theorem then fixes an average of the potential, weighted by the slope of the background.

### An oxide at the edge

Fill $x>0$ with a linear dielectric of relative permittivity $\kappa$, starting abruptly at the background edge. Define $D=v'$ inside and $D=\kappa v'$ outside. With this sign, $D'=4\pi(\bar n-n)$ inside and $D'=-4\pi n$ outside. No sheet of free charge lies at the edge, so $D$ is continuous there; call its value $D_0$. Its value far outside is $D_\infty$.

The inner part of the force integral is

$$
\int_{-\infty}^0 n v'\,dx
=\bar n\left[v(0)-v_b\right]-\frac1{4\pi}\int_{-\infty}^0D'D\,dx
=\bar n\left[v(0)-v_b\right]-\frac{D_0^2}{8\pi}.
$$

Outside, $n=-D'/4\pi$ and $v'=D/\kappa$, so

$$
\int_0^\infty n v'\,dx
=-\frac1{4\pi\kappa}\int_0^\infty D'D\,dx
=\frac{D_0^2-D_\infty^2}{8\pi\kappa}.
$$

Adding the two parts and using (13) gives

$$
v(0)-v_b=\bar n\frac{de}{d\bar n}
+\frac{D_0^2(1-1/\kappa)+D_\infty^2/\kappa}{8\pi\bar n}
+\chi\frac{n(0)}{\bar n}.
\tag{15}
$$

Let $N_{\rm out}$ be the number of electrons per area beyond the edge. Integrating $D'=-4\pi n$ over the outside gives

$$
D_0=4\pi(N_{\rm out}+\sigma),\qquad D_\infty=4\pi\sigma.
\tag{16}
$$

For $\kappa=1$ and $\chi=0$, $D_0$ drops out and (14) returns. Otherwise the edge value depends on $N_{\rm out}$ or $n(0)$, which require a surface calculation. The neutral edge potential is a bulk property against vacuum, but not against this model oxide.

### Worked example

For engineering units, $4\pi$ hartree bohr equals $e_0^2/\varepsilon_0=18.10$ eV nm, where $e_0$ is the elementary charge. The density is held at $180\ \mathrm{nm^{-3}}$ in all comparisons below.

Take an SiO$_2$-equivalent field of 8 MV/cm and an SiO$_2$ permittivity of 3.9. The gate charge is $3.9\,\varepsilon_0\times8\ \mathrm{MV/cm}=2.763\ \mu\mathrm{C/cm^2}$, or $\sigma=0.1724\ \mathrm{nm^{-2}}$. Against vacuum, (14) gives

$$
\frac{e_0^2\sigma^2}{2\varepsilon_0\bar n}
=\frac{18.10\times0.1724^2}{2\times180}\ \mathrm{eV}
=1.5\ \mathrm{meV}.
$$

This is too small for a clear test, so the slabs were also charged to $34.33\ \mu\mathrm{C/cm^2}$. The corresponding vacuum field is 39 V/nm, far beyond the breakdown field of any gate oxide, so this run tests the formula and does not represent a device. The potential shift was 230.8 meV, as (14) gives. The slab value moves by about 0.2 meV with grid and thickness, which is the level of the agreement.

Now put a dielectric with $\kappa=4$ at the neutral surface, without a band step. This is roughly the electronic permittivity of HfO$_2$. The slabs have $N_{\rm out}=5.087\ \mathrm{nm^{-2}}$, compared with $4.171\ \mathrm{nm^{-2}}$ against vacuum. The dielectric term in (15) is

$$
\frac{18.10\times5.087^2\times(1-1/4)}{2\times180}\ \mathrm{eV}=0.976\ \mathrm{eV}.
$$

The predicted edge value is 3.442 eV, and the slab potential gives 3.431 eV. The difference, 0.3% of the edge value, is grid error in the slab value: on refinement of the grid it rises by about 0.011 eV to 3.442 eV, in agreement with (15), while $N_{\rm out}$ changes by only 0.001 nm$^{-2}$.

With the example's gate charge added at fixed $\kappa=4$, the edge value rises by 7.0 meV in the slabs and 7.4 meV by (15). Grid and size errors leave this shift uncertain by about 1 meV: a finer grid raises the slab value by about 0.3 meV, and slabs 4.4 nm thick give about 8 meV by both routes. It exceeds the vacuum shift because $D_0^2$ contains a term linear in $\sigma$. The $D_\infty^2$ term supplies $1.49/4=0.37$ meV of the formula's shift. The other 7.0 meV requires $N_{\rm out}+\sigma$ to grow by 0.018 nm$^{-2}$. Since $\sigma$ itself is 0.1724 nm$^{-2}$, about nine tenths of the removed electrons came from beyond the edge.

A band step of 2 eV, with $\kappa=1$, gives 3.393 eV in the slabs and 3.391 eV by (15); the 2 meV difference is grid error and disappears on refinement. The increase over the vacuum theorem is 0.924 eV, which corresponds to $n(0)/\bar n=0.46$. The dielectric and band-step increments were computed separately. They should not be added for an interface with both, because each changes the electron tail that enters the other.

### What the theorem leaves open in a gate stack

In vacuum the slabs have a full dipole barrier of 6.005 eV from the bulk to far outside. The theorem fixes 2.467 eV of it. The remaining 3.54 eV lies beyond the edge and depends on the electron profile. The work function of the slabs, 3.766 eV, is therefore not determined by (1). Barrier and work function both rise by about 1 meV when the slabs are thickened to 4.4 nm.

A 1% increase in $\bar n$ raises the theoretical edge value by 24.2 meV. This is a sensitivity of the potential relative to the bulk, not a work-function shift. Jellium has no crystal faces, so (1) cannot predict work-function differences between metal grains of different orientation.

The chosen density is close to that of aluminium. For a gate made of a transition-metal compound such as TiN, which has d states at the Fermi level, free-electron jellium is a poorer model. The oxide inputs are rough HfO$_2$-like values. With a static permittivity of 20, the example has an oxide field of 1.56 MV/cm, below the rough breakdown input of 5 MV/cm; an SiO$_2$ interlayer would carry the full 8 MV/cm. A macroscopic permittivity is doubtful within an atomic distance of a metal. The value 4 also omits static lattice polarization. Raising $\kappa$ to 20 at fixed $D_0$ would change the factor $1-1/\kappa$ from 0.75 to 0.95, and the electron tail would change too. The model is thus a measure of sensitivity, not a prediction for a device.

Room temperature matters little here. At finite temperature, the free energy per electron replaces $e$ in the theorem. For noninteracting electrons at 300 K and fixed density, the resulting shift in pressure divided by density is 0.09 meV.

The ionic lattice matters much more. Put a point ion of charge $z$ at the centre of a neutral sphere of radius $R=z^{1/3}r_s$. The attraction between ion and uniform electrons is $-3z^2/(2R)$, and the electron self-repulsion is $3z^2/(5R)$. Their sum per electron is $-0.9z/R=-0.9z^{2/3}/r_s$. It scales as $\bar n^{1/3}$, so its contribution to pressure divided by density is $-0.3z^{2/3}/r_s$. For $z=3$ this is $-8.18$ eV, more than three times the magnitude of the jellium value.

A metal at rest has zero total pressure. If this model metal is to be at rest at the chosen density, the terms left out must together contribute $8.18-2.47=5.71$ eV. They include core repulsion and the response of the electrons to the ions. With the lattice term, they then cancel the jellium pressure. Equation (1) remains a strict condition on a jellium surface calculation, but its 2.47 eV should not be assigned to the surface of a real aluminium gate. The numerical output below lists the values used here.

## Calculated quantities

```
input electron density: 180.0 nm^-3
density parameter r_s: 2.0762 bohr
Fermi energy: 11.625 eV
kinetic part of n de/dn: 4.650 eV
exchange part of n de/dn: -2.002 eV
correlation part of n de/dn: -0.182 eV
theorem: v(edge)-v(bulk): 2.467 eV
same, atomic units: 0.09065 hartree
slabs: v(edge)-v(bulk): 2.466 eV
mean thickness of these slabs: 2.97 nm
full dipole barrier (slabs): 6.005 eV
jellium work function (slabs): 3.766 eV
edge density / bulk density: 0.449 (ratio)
shift for 1% higher density: 24.2 meV
thin slab thickness: 1.097 nm
thin slab dE/dL from energies: -66.95 GPa
thin slab dE/dL from potential: -66.95 GPa
bulk limit of dE/dL: -71.14 GPa
low-density test r_s: 5.0 bohr
low density, theorem: -0.172 eV
low density, slabs: -0.173 eV
test surface charge: 34.33 uC/cm2
test charge shift, slabs: 230.8 meV
test charge shift, formula: 230.8 meV
input SiO2-equivalent field: 8.0 MV/cm
input SiO2 permittivity: 3.9 (relative)
gate charge: 2.763 uC/cm2
gate charge shift, vacuum outside: 1.49 meV
input static oxide permittivity: 20.0 (relative)
field in the high-k oxide: 1.56 MV/cm
input rough breakdown field: 5.0 MV/cm
input electronic permittivity: 4.0 (relative)
edge value with oxide, slabs: 3.431 eV
edge value with oxide, formula: 3.442 eV
gate charge shift with oxide, slabs: 7.0 meV
gate charge shift with oxide, formula: 7.4 meV
input oxide band step: 2.0 eV
edge value with band step, slabs: 3.393 eV
edge value with band step, formula: 3.391 eV
electrons beyond edge, vacuum: 4.171 nm^-2
electrons beyond edge, oxide: 5.087 nm^-2
electrons beyond edge, band step: 4.810 nm^-2
input temperature: 300 K
thermal shift of pressure/density: 0.0946 meV
input valence: 3 electrons per ion
point-ion lattice part of pressure/density: -8.179 eV
```
